# Wigner's corepresentation test for magnetic little groups

**Statement.** Let $M=H\cup aH$ be a finite group of symmetries of a Hamiltonian, with $H$ unitary and $a$ antiunitary. Let $\Delta$ be a unitary irreducible representation (irrep) of $H$ with dimension $d$ and character $\chi$. Then

$$W=\sum_{b\in aH}\chi(b^2)=\begin{cases}+|H| & \text{no extra degeneracy: } d\\ -|H| & \text{the same irrep occurs twice: } 2d\\ 0 & \text{two inequivalent irreps are paired: } 2d\end{cases}$$

The last entry of each line is the smallest degeneracy that $M$ allows for a level containing $\Delta$. Problems 1 to 4 prove the statement, Problem 5 adapts it to wave vectors, and Problems 6 and 7 apply it to electrons in a symmetry model of LaMnO$_3$.

**Conventions.** A basis is written as a row $\psi=(\psi_1,\dots,\psi_d)$, so that $h\psi=\psi\Delta(h)$. Antilinearity reads $a(\psi C)=(a\psi)C^*$ for a matrix $C$ of numbers. The operation $\{R|\mathbf w\}$ sends $\mathbf r$ to $R\mathbf r+\mathbf w$, and a lattice translation acts on Bloch states as $\{E|\mathbf t\}=e^{-i\mathbf k\cdot\mathbf t}$. For electrons time reversal is $T=-i\sigma_yK$, with $K$ complex conjugation, so $T^2=-1$. A rotation by $\pi$ about the axis $\mathbf n$ acts on spin as $-i\,\mathbf n\cdot\boldsymbol\sigma$; inversion leaves spin unchanged.

## Problem 1. The partner representation

Show that the states $a\psi$ carry the irrep $\bar\Delta(h)=\Delta(a^{-1}ha)^*$ of $H$.

**Solution.** $H$ has index 2 in $M$ and is therefore normal, so $a^{-1}ha$ lies in $H$. Hence

$$h(a\psi)=a\,(a^{-1}ha)\psi=a\left[\psi\Delta(a^{-1}ha)\right]=(a\psi)\,\Delta(a^{-1}ha)^*.$$

The matrices $\Delta(a^{-1}ha)$ are those of $\Delta$ in another order. A subspace invariant under all $\bar\Delta(h)$ would give, by complex conjugation, one invariant under all $\Delta(h)$. Thus $\bar\Delta$ is irreducible.

## Problem 2. A sign attached to equivalent partners

Let $\bar\Delta$ be equivalent to $\Delta$, so that $\bar\Delta(h)=N^{-1}\Delta(h)N$ with a unitary $N$. Show that $NN^*=c\,\Delta(a^2)$ with $c=+1$ or $c=-1$.

**Solution.** Replace $h$ by $a^{-1}ha$ in the equivalence:

$$\Delta(a^{-2}ha^2)^*=N^{-1}\Delta(a^{-1}ha)N=N^{-1}(N^*)^{-1}\Delta(h)^*N^*N .$$

The complex conjugate is

$$\Delta(a^2)^{-1}\Delta(h)\Delta(a^2)=(NN^*)^{-1}\Delta(h)\,NN^* .$$

So $NN^*\Delta(a^2)^{-1}$ commutes with every $\Delta(h)$. By Schur's lemma it is a number $c$.

To find $c$, put $h=a^2$ in the equivalence, which gives $\Delta(a^2)^*=N^{-1}\Delta(a^2)N$. Then

$$N^*N=N^{-1}(NN^*)N=c\,N^{-1}\Delta(a^2)N=c\,\Delta(a^2)^* .$$

But $N^*N$ is also the complex conjugate of $NN^*$, namely $c^*\Delta(a^2)^*$. Hence $c$ is real. Since $NN^*$ and $\Delta(a^2)$ are unitary, $|c|=1$, and $c=\pm1$.

## Problem 3. From the sign to the degeneracy

Show that the smallest degeneracy is $d$ if $\bar\Delta$ is equivalent to $\Delta$ with $c=+1$, and $2d$ if $c=-1$ or if the two are inequivalent.

**Solution.** Let $V$ be the span of an orthonormal basis $\psi$ carrying $\Delta$. The intersection $V\cap aV$ is invariant under $H$, so irreducibility makes it either zero or all of $V$.

*When it is all of $V$.* Then $a\psi=\psi U$ with $U$ unitary. Acting with $h$ gives $\Delta(h)U=U\bar\Delta(h)$, so the two irreps are equivalent. By Schur's lemma $U$ equals $N$ times a phase. Applying $a$ twice gives

$$\psi\Delta(a^2)=a(\psi U)=\psi UU^*=\psi NN^* ,$$

which means $c=+1$.

*When $c=-1$ or the irreps are inequivalent.* The intersection is then zero, and $V\oplus aV$ has dimension $2d$. This space is invariant under $M$, because $a(aV)=a^2V=V$. It contains $\Delta$ twice for $c=-1$, and $\Delta$ with $\bar\Delta$ in the inequivalent case.

*When $c=+1$.* If $aV=V$, the dimension is already $d$. Otherwise put $\eta=(a\psi)N^{-1}$. It transforms as

$$h\eta=(a\psi)\bar\Delta(h)N^{-1}=\eta\Delta(h).$$

Moreover $a\psi=\eta N$ and

$$a\eta=(a^2\psi)(N^*)^{-1}=\psi\,NN^*(N^*)^{-1}=\psi N .$$

Therefore $a(\psi+\eta)=(\psi+\eta)N$. The $d$ states $\psi+\eta$ span a space invariant under $M$, so no degeneracy beyond $d$ is required.

## Problem 4. The character sum

Show that $W=c|H|$ for equivalent partners and $W=0$ for inequivalent ones.

**Solution.** Write $b=ah$. Then $b^2=a^2(a^{-1}ha)h$, and $\Delta(a^{-1}ha)=\bar\Delta(h)^*$ gives

$$W=\sum_{h\in H}\operatorname{Tr}\left[\Delta(a^2)\,\bar\Delta(h)^*\,\Delta(h)\right].$$

If $\bar\Delta$ and $\Delta$ are inequivalent, the orthogonality theorem makes every sum of products $\bar\Delta(h)^*_{pq}\Delta(h)_{rs}$ vanish, so $W=0$.

If they are equivalent, insert $\bar\Delta^*=(N^*)^{-1}\Delta^*N^*$. With $P=\Delta(a^2)(N^*)^{-1}$ and $Q=N^*$ the sum is $\sum_h\operatorname{Tr}[P\Delta(h)^*Q\Delta(h)]$. The orthogonality theorem

$$\sum_{h\in H}\Delta(h)^*_{pq}\Delta(h)_{rs}=\frac{|H|}{d}\,\delta_{pr}\delta_{qs}$$

turns it into

$$W=\frac{|H|}{d}\operatorname{Tr}\left(PQ^{\mathsf T}\right).$$

From Problem 2, $\Delta(a^2)=c\,NN^*$, so $P=cN$. Also $Q^{\mathsf T}=N^\dagger$. The trace is $c\operatorname{Tr}(NN^\dagger)=cd$, and $W=c|H|$. Together with Problem 3 this proves the opening statement.

## Problem 5. Wave vectors and anti-translations

The magnetic little group $M_{\mathbf k}$ contains the operations that return $\mathbf k$ to itself up to a reciprocal lattice vector. Show that the sum may be taken over one representative of each antiunitary coset of the translations, with $|H|$ replaced by the number $n$ of unitary representatives. Show also that an anti-translation $T\boldsymbol\tau=T\{E|\boldsymbol\tau\}$, with $2\boldsymbol\tau$ a lattice vector, obeys $(T\boldsymbol\tau)^2=-e^{-2i\mathbf k\cdot\boldsymbol\tau}$ for electrons.

**Solution.** Periodic boundary conditions compatible with $\mathbf k$ and the group make $M_{\mathbf k}$ finite. Let $b=T\{R|\mathbf w\}$ belong to it. An antiunitary operation sends $\mathbf k$ to $-R\mathbf k$, so $R^{-1}\mathbf k$ equals $-\mathbf k$ up to a reciprocal lattice vector. For a lattice translation $\mathbf t$,

$$(\{E|\mathbf t\}b)^2=\{E|\mathbf t+R\mathbf t\}\,b^2,\qquad e^{-i\mathbf k\cdot(\mathbf t+R\mathbf t)}=e^{-i(\mathbf k+R^{-1}\mathbf k)\cdot\mathbf t}=1 .$$

All members of a coset contribute equally. The spin rotation by $2\pi$, which equals $-1$, also drops out, because $(-b)^2=b^2$. Dividing the sum and $|H|$ by the same number of elements leaves the test in the form $W=+n$, $-n$ or $0$.

For the anti-translation, $T$ commutes with $\{E|\boldsymbol\tau\}$, so

$$(T\boldsymbol\tau)^2=T^2\{E|2\boldsymbol\tau\}=-e^{-2i\mathbf k\cdot\boldsymbol\tau}.$$

It belongs to $M_{\mathbf k}$ when $2\mathbf k$ is a reciprocal lattice vector, and the exponential is then $\pm1$. If lattice translations and $T\boldsymbol\tau$ generate $M_{\mathbf k}$, then $n=1$ and $W=-e^{-2i\mathbf k\cdot\boldsymbol\tau}$. Levels at $\mathbf k=0$ are doubled, while those with $2\mathbf k\cdot\boldsymbol\tau=\pi$ need no extra degeneracy.

## Problem 6. The magnetic group of the LaMnO$_3$ model

The model has the assumed space group $Pnma$ with cell edges $a_1,a_2,a_3$ along $x,y,z$. The Mn sites are assumed at $(0,0,0)$, $(\tfrac12,0,\tfrac12)$, $(0,\tfrac12,0)$ and $(\tfrac12,\tfrac12,\tfrac12)$ in units of the edges. The assumed moments point along $+x$ in the layer $y=0$ and along $-x$ in the layer $y=\tfrac12$, with the same pattern in every cell. The other atoms carry no moment.

Show that the unitary representatives are $E$, $s_y$, inversion $\mathcal P$ and $s_y\mathcal P$, that the antiunitary ones are $Ts_x$, $Ts_z$, $Ts_x\mathcal P$ and $Ts_z\mathcal P$, and that there is no anti-translation. The screws are

$$\begin{aligned}
s_x&:(x+\tfrac12,\,-y+\tfrac12,\,-z+\tfrac12),\\
s_y&:(-x,\,y+\tfrac12,\,-z),\\
s_z&:(-x+\tfrac12,\,-y,\,z+\tfrac12).
\end{aligned}$$

**Solution.** A moment is an axial vector. Its $x$ component survives a rotation about $x$, changes sign under rotations by $\pi$ about $y$ or $z$, and survives inversion.

| operation | layers | $x$ component | needs $T$ |
|---|---|---|---|
| $s_x$ | exchanged | kept | yes |
| $s_y$ | exchanged | reversed | no |
| $s_z$ | kept | reversed | yes |
| $\mathcal P$ | kept | kept | no |

Exchanging the layers calls for a reversed moment, which $s_y$ supplies by itself. For $s_x$ and $s_z$ one sign is left over, and $T$ removes it. Products with $\mathcal P$ inherit the entry of the screw.

The pure translations of $Pnma$ are lattice translations of this cell. They keep every moment, so none of them can be combined with $T$. The antiunitary elements therefore all contain a rotation or a reflection.

## Problem 7. Electrons at the zone boundary of the model

Let $\mathbf k=\pi(n_1/a_1,\,n_2/a_2,\,n_3/a_3)$ with each $n_i$ equal to 0 or 1. Show that $n=4$, that $d=1+n_2$, and that

$$W=d\left[2(-1)^{n_1}+(-1)^{n_3}+(-1)^{n_2+n_3}\right].$$

Find the degeneracies, and those at a general point of each boundary plane.

**Solution.** *Result.* With $g=d\,[2-\max(W,0)/n]$ for the smallest degeneracy:

| $(n_1,n_2,n_3)$ | $d$ | $W$ | $g$ |
|---|---|---|---|
| (0,0,0) | 1 | 4 | 1 |
| (1,0,0) | 1 | 0 | 2 |
| (0,0,1) | 1 | 0 | 2 |
| (1,0,1) | 1 | -4 | 2 |
| (0,1,0) | 2 | 4 | 2 |
| (0,1,1) | 2 | 4 | 2 |
| (1,1,0) | 2 | -4 | 4 |
| (1,1,1) | 2 | -4 | 4 |

*Unitary irreps.* At these points $-\mathbf k$ and $\mathbf k$ differ by a reciprocal lattice vector, and all eight representatives belong to $M_{\mathbf k}$. Hence $n=4$. Composing the coordinates gives

$$s_y\mathcal P=\{E|(0,1,0)\}\,\mathcal P s_y=(-1)^{n_2}\,\mathcal P s_y .$$

For $n_2=0$ the two generators commute, and the irreps have $d=1$. For $n_2=1$ they anticommute, which excludes $d=1$. The squared dimensions add up to $n=4$, so one irrep with $d=2$ remains.

*Antiunitary squares.* For each antiunitary representative the spin rotation squares to $-1$ and so does $T$. The two signs cancel, and a lattice translation is left:

| $b$ | translation in $b^2$ | value of $b^2$ |
|---|---|---|
| $Ts_x$ | $(1,0,0)$ | $(-1)^{n_1}$ |
| $Ts_z$ | $(0,0,1)$ | $(-1)^{n_3}$ |
| $Ts_x\mathcal P$ | $(0,1,1)$ | $(-1)^{n_2+n_3}$ |
| $Ts_z\mathcal P$ | $(1,0,0)$ | $(-1)^{n_1}$ |

Each value multiplies a unit matrix with trace $d$, and the sum is the stated $W$. Problem 3 then gives $g$.

*Which irreps are paired.* With $a=Ts_x$, composition gives $a^{-1}\mathcal Pa=\{E|(-1,1,1)\}\mathcal P$. At $(1,0,0)$ and $(0,0,1)$ the translation equals $-1$. The two paired irreps therefore have opposite parity.

*The fourfold level written out.* At $(1,1,0)$ take $\Delta(\mathcal P)=\sigma_z$ and $\Delta(s_y)=\sigma_x$. There $a^{-1}\mathcal Pa=\mathcal P$. Composition also gives $a^{-1}s_ya=-\{E|(-1,-1,1)\}s_y$, with the minus sign from spin, and this equals $-s_y$. The matrix $N=\sigma_z$ reproduces both relations. It has $NN^*=1$, whereas $\Delta(a^2)=-1$. So $c=-1$, the irrep with $d=2$ occurs twice, and the level is fourfold.

*Boundary planes.* At a general point with $k_x=\pi/a_1$, lattice translations and $Ts_x$ make up $M_{\mathbf k}$. Then $n=1$ and $W=e^{-ik_xa_1}=-1$, so levels are twofold. At a general point with $k_z=\pi/a_3$ the operation $Ts_z$ gives $W=e^{-ik_za_3}=-1$ and the same doubling.

At a general point with $k_y=\pi/a_2$ no antiunitary operation returns $\mathbf k$. The unitary representatives $E$ and $s_y\mathcal P$ commute with each other and with the translations up to phases equal to 1 at this $\mathbf k$. The irreps are one-dimensional, and symmetry requires no degeneracy there.